\section*{How far does a selective etch run into a SiGe--Si interface broadened to 5 nm?}

A flat Si$_{1-x}$Ge$_x$ film with $x=0.30$ lies on silicon. The interface was a sharp step until annealing broadened it. I describe it now as a linear ramp, in which $x$ falls from $X=0.30$ to zero over a full width $w=5$ nm. The integral of $x$ over depth is the same before and after the anneal.

I strip the film from above with a model wet etchant whose rate varies as $e^{bx}$. I assume $b=15$ and a rate $v_0=0.4$ nm/s at the Ge-rich edge of the ramp. The clock starts when the etch front reaches that edge.

\begin{enumerate}
\item How deep into the ramp is the front after $t_1=25$ s, and how fast does it still move?
\item When does it reach pure silicon?
\item Where is it after $t_2=600$ s? Does the etch stop by itself?
\item How much deeper is it at $t_2$ than it would have been with the sharp interface?
\end{enumerate}

\section*{Answer}

\textbf{Rate law in depth.} Let $z$ be the depth below the Ge-rich edge, positive towards the silicon. I take the front to be planar and its speed to depend on the local composition alone, with bath and temperature constant. Inside the ramp,
\begin{equation}
x(z)=X\left(1-\frac{z}{w}\right),\qquad 0\le z\le w .
\end{equation}
The rate is $v_0$ at $x=X$, so at any other composition it is $v_0e^{b(x-X)}$. Inserting the ramp gives
\begin{equation}
\frac{dz}{dt}=v_0\,e^{-Sz/w},\qquad S=bX .
\end{equation}
The number $S$ is the logarithm of the selectivity, because the rate in pure silicon is
\begin{equation}
v_{\mathrm{Si}}=v_0e^{-S}.
\end{equation}
Here $S=15\times 0.30=4.5$, so the film etches $e^{S}=90.0$ times as fast as silicon, and $v_{\mathrm{Si}}=0.00444$ nm/s.

\textbf{Integration.} Separate the variables and integrate from $z=0$ at $t=0$:
\begin{equation}
t=\frac{1}{v_0}\int_0^{z}e^{Sz'/w}\,dz'
=\frac{w}{Sv_0}\left(e^{Sz/w}-1\right).
\end{equation}
Solving for the depth gives
\begin{equation}
z(t)=\frac{w}{S}\ln\left(1+\frac{t}{\tau}\right),\qquad
\tau=\frac{w}{Sv_0},\qquad 0\le z\le w .
\end{equation}
Two scales govern the motion:
\begin{equation}
\frac{w}{S}=\frac{5\ \mathrm{nm}}{4.5}=1.11\ \mathrm{nm},\qquad
\tau=\frac{5\ \mathrm{nm}}{4.5\times 0.4\ \mathrm{nm/s}}=2.78\ \mathrm{s}.
\end{equation}
As a check, let $S\to0$ at fixed $w$, $v_0$ and $t$. The logarithm then reduces to $z=v_0t$, the depth in a layer of uniform rate.

\textbf{1. Depth and speed at $t_1$.} With $t_1=25$ s,
\begin{equation}
z(t_1)=1.11\ \mathrm{nm}\times
\ln\left(1+\frac{25\ \mathrm{s}}{2.78\ \mathrm{s}}\right)
=2.56\ \mathrm{nm}.
\end{equation}
This is less than $w$, so the ramp formula applies. Differentiating it gives the speed:
\begin{equation}
\frac{dz}{dt}=\frac{v_0}{1+t/\tau},\qquad
\left.\frac{dz}{dt}\right|_{t_1}=0.0400\ \mathrm{nm/s}.
\end{equation}

\textbf{2. Time to cross the ramp.} Set $z=w$ in the integrated rate law:
\begin{equation}
t_w=\tau\left(e^{S}-1\right)
=2.78\ \mathrm{s}\times(90.0-1)
=247\ \mathrm{s}.
\end{equation}
Most of this time goes into the silicon-rich half. The first half takes $\tau(e^{S/2}-1)=23.6$ s, and the second takes $e^{S/2}=9.49$ times as long.

Using the rate at the mean composition $X/2$ for the whole ramp would give
\begin{equation}
t_{\mathrm{mid}}=\frac{w}{v_0e^{-S/2}}=119\ \mathrm{s},\qquad
\frac{t_w}{t_{\mathrm{mid}}}=\frac{\sinh(S/2)}{S/2}=2.08.
\end{equation}
That shortcut is too short because successive sublayers add their times, which are proportional to $1/v$, and the slow ones therefore weigh most.

\textbf{3. Position at $t_2$.} Since $t_2>t_w$, the front is already in pure silicon. There the composition no longer changes, and the speed stays at $v_{\mathrm{Si}}$:
\begin{equation}
z(t)=w+v_{\mathrm{Si}}(t-t_w),\qquad t\ge t_w .
\end{equation}
Therefore
\begin{equation}
z(t_2)=5\ \mathrm{nm}+0.00444\ \mathrm{nm/s}\times
(600-247)\ \mathrm{s}=6.57\ \mathrm{nm}.
\end{equation}
The etch slows down but does not stop: its speed falls from $v_0$ to $v_{\mathrm{Si}}$, which is greater than zero, and remains there. Carrying the logarithm on to $t_2$ would give 5.98 nm, which is too shallow. It would continue the ramp to negative Ge fractions and so let the rate fall below that of silicon.

\textbf{4. Comparison with the sharp interface.} The ramp holds the depth-integrated Ge fraction $Xw/2$. A step of height $X$ holds the same amount if it ends at $z=w/2$, so that is where the sharp interface was. With the same clock, the front would cross the remaining film at $v_0$, reach the step at $t=w/(2v_0)$, and continue at $v_{\mathrm{Si}}$:
\begin{equation}
z_{\mathrm{sharp}}(t)=\frac{w}{2}+v_{\mathrm{Si}}\left(t-\frac{w}{2v_0}\right),
\qquad t\ge\frac{w}{2v_0}.
\end{equation}
At $t_2$ this is 5.14 nm. Subtract it from the depth with the ramp, for $t\ge t_w$. The terms in $t$ cancel, and $v_{\mathrm{Si}}t_w=(w/S)(1-e^{-S})$, so
\begin{equation}
\Delta z=\frac{w}{2}\left(1+e^{-S}\right)-\frac{w}{S}\left(1-e^{-S}\right)
=1.43\ \mathrm{nm}.
\end{equation}
To find its sign for any selectivity, take out a factor $e^{-S/2}$:
\begin{equation}
\Delta z=w\,e^{-S/2}\left[\cosh\frac{S}{2}-\frac{2}{S}\sinh\frac{S}{2}\right]>0 ,
\end{equation}
because $\tanh y<y$ for every $y>0$. In this model the broadened interface thus costs extra depth whenever the etchant prefers Ge and the etch lasts at least until $t_w$. Once the front has passed the ramp, the extra depth depends on neither the etch time nor $v_0$. It is set by $w$ and $S$.

\textbf{Results for the model etchant}

\begin{tabular}{ll}
Depth at $t_1=25$ s & 2.56 nm \\
Speed at $t_1$ & 0.0400 nm/s \\
Arrival at pure silicon & 247 s \\
Depth at $t_2=600$ s & 6.57 nm \\
Extra depth at $t_2$ due to broadening & 1.43 nm
\end{tabular}